**Stobbe cross section for 1s photoionisation of a hydrogenic ion**

In Hartree atomic units, for infinite nuclear mass and dipole coupling, $\sigma=\frac{2^9\pi^2\alpha}{3Z^2}(I/\omega)^4 e^{-4\nu\operatorname{arccot}\nu}/(1-e^{-2\pi\nu})$, with nuclear charge $Z$, binding energy $I=Z^2/2$, photon energy $\omega=I+k^2/2$, electron momentum $k$ and $\nu=Z/k$; at threshold $\sigma_0=2^9\pi^2\alpha/(3e^4Z^2)$ with Euler's number $e$. The program asserts the angular factor, the integral representation of the Coulomb p wave, the gamma-function identity and the Laplace transform of the p wave by quadrature. It integrates the radial equation numerically, with the amplitude taken from one Milne iteration, and asserts the normalisation $C_1^2$, the dipole integral $J$, the length–velocity equality, $R^2$ and $\sigma$ at seven $(Z,k)$ pairs, the threshold value at $k=0$ for $Z=1,2,6$, the $1/Z^2$ scaling at fixed $\omega/I$ and the threshold slope $-8/3$. Box-normalised finite-difference p states test the energy normalisation, and a propagated weak Gaussian pulse tests the prefactor $4\pi^2\alpha\omega$ to one per cent. It further asserts the limit of $n^3f_n$, the Thomas–Reiche–Kuhn sum rule, the plane-wave velocity limit with its $1-\pi\nu$ correction, and the factor four of the plane-wave length form. The output shows $\sigma_0=0.225131\,a_0^2=6.3043$ Mb for hydrogen, $0.033261\,a_0^2=0.9314$ Mb at $\omega=1$ hartree, and oscillator strengths $0.5650$ in the lines and $0.4350$ in the continuum.

## Numerical check

```python
# Stobbe cross section for 1s photoionisation of a hydrogenic ion (Hartree atomic units,
# infinite nuclear mass, dipole approximation):
#   sigma = 2^9 pi^2 alpha/(3 Z^2) (I/w)^4 G,  G = exp(-4 nu arccot nu)/(1-exp(-2 pi nu)),
#   I = Z^2/2, w = I + k^2/2 photon energy, k electron momentum, nu = Z/k.
# Threshold: sigma0 = 2^9 pi^2 alpha/(3 e^4 Z^2), e Euler's number.
# g(r) ~ r^2: regular p wave; C1: Coulomb normalisation; J = int g r^2 exp(-Z r) dr;
# R: radial dipole integral with the energy-normalised p wave; f_n: 1s->np oscillator strength.
import numpy as np
import mpmath as mp
import sympy as sp
from math import pi, exp, expm1, atan, sqrt, log
from scipy.constants import physical_constants as pc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_legendre, eval_genlaguerre, roots_laguerre, zeta

alpha = pc['fine-structure constant'][0]
Mb = pc['Bohr radius'][0]**2/1e-22
eV = pc['Hartree energy in eV'][0]
def rel(a, b): return abs(a/b - 1)
def omega(Z, k): return (Z*Z + k*k)/2
def G(Z, k): return exp(-4*Z/k*atan(k/Z))/(-expm1(-2*pi*Z/k))
def stobbe(Z, k): return 512*pi**2*alpha/(3*Z*Z)*(Z*Z/2/omega(Z, k))**4*G(Z, k)
def threshold(Z): return 512*pi**2*alpha/(3*exp(4)*Z*Z)
def C1sq(nu): return 2*pi*nu*(1 + nu*nu)/(9*(-expm1(-2*pi*nu)))
def J_closed(Z, k): return 12*Z*exp(-2*Z/k*atan(k/Z))/(2*omega(Z, k))**3
def R2_closed(Z, k): return 256*Z**6*G(Z, k)/(2*omega(Z, k))**5

# angular factor by quadrature
ang = [quad(lambda x: 0.5*sqrt(2*l + 1)*eval_legendre(l, x)*x, -1, 1)[0] for l in range(5)]
assert abs(ang[1]**2 - 1/3) < 1e-12 and max(abs(ang[l]) for l in (0, 2, 3, 4)) < 1e-12

# integral representation of the Kummer function, reality, gamma identity
for nu, rho in ((0.7, 2.3), (2.0, 6.0)):
    series = mp.exp(-1j*rho)*mp.hyp1f1(2 + 1j*nu, 4, 2j*rho)
    integ = mp.quad(lambda t: mp.exp(1j*rho*(2*t - 1))*t**(1 + 1j*nu)*(1 - t)**(1 - 1j*nu), [0, 0.5, 1])
    gam2 = abs(mp.gamma(2 + 1j*nu))**2
    assert abs(6*integ/gam2 - series) < 1e-10 and abs(series.imag) < 1e-12
    assert rel(float(gam2), (1 + nu*nu)*pi*nu/np.sinh(pi*nu)) < 1e-12

# Laplace transform by quadrature, 2k > |s+ik| so the termwise series diverges
kL = 1.3; nuL = 1/kL
xg, wg = np.polynomial.legendre.leggauss(20)
rq = np.concatenate([5*j + 2.5*(xg + 1) for j in range(12)]); wq = np.tile(2.5*wg, 12)
kum = np.array([complex(mp.exp(-1j*kL*r)*mp.hyp1f1(2 + 1j*nuL, 4, 2j*kL*r)) for r in rq])
for s in (0.8, 1.0):
    ph = exp(-2*nuL*atan(kL/s))
    assert abs(np.sum(wq*rq**3*np.exp(-s*rq)*kum)/(6*ph/(s*s + kL*kL)**2) - 1) < 1e-9
    assert abs(np.sum(wq*rq**4*np.exp(-s*rq)*kum)/(6*ph*(4*s - 2*nuL*kL)/(s*s + kL*kL)**3) - 1) < 1e-9

# direct ODE solution; amplitude A in g -> A w^(-1/2) sin(phase), w from one Milne iteration
rs, ks, Zs = sp.symbols('r k Z', positive=True)
Q = ks**2 + 2*Zs/rs - 2/rs**2
w2 = sp.sqrt(Q + Q**sp.Rational(1, 4)*sp.diff(Q**sp.Rational(-1, 4), rs, 2))
milne = sp.lambdify((rs, ks, Zs), [w2, sp.diff(w2, rs)], 'math')
def ode(Z, k):
    r0 = 1e-3/Z; r1 = max(60/Z, 500/(Z + 5*k)); d = (Z*Z - k*k)/10
    def rhs(r, y):
        e = exp(-Z*r)
        return [y[1], (2/r**2 - 2*Z/r - k*k)*y[0], y[0]*r*r*e, y[0]*r*e]
    y0 = [r0**2 - Z*r0**3/2 + d*r0**4, 2*r0 - 1.5*Z*r0**2 + 4*d*r0**3, r0**5/5, r0**4/4]
    u, du, J, V = solve_ivp(rhs, (r0, r1), y0, method='DOP853', rtol=1e-11, atol=1e-18).y[:, -1]
    w, dw = milne(r1, k, Z)
    A = sqrt(u*u*w + (du + dw/(2*w)*u)**2/w)
    R = sqrt(2/pi)/A*2*Z**1.5*J
    return dict(A=A, J=J, V=V, R2=R*R, sig=4*pi**2*alpha*omega(Z, k)*R*R/3)
res = {}
for Z, k in ((1, 0.1), (1, 0.5), (1, 1.0), (1, 3.0), (2, 1.0), (2, 2.0), (6, 3.0)):
    o = res[(Z, k)] = ode(Z, k)
    assert rel(1/(o['A']**2*k**3), C1sq(Z/k)) < 1e-5      # residual WKB order
    assert rel(o['J'], J_closed(Z, k)) < 1e-7
    assert rel(Z*o['V'], omega(Z, k)*o['J']) < 1e-7       # velocity = length
    assert rel(o['R2'], R2_closed(Z, k)) < 1e-5
    assert rel(o['sig'], stobbe(Z, k)) < 1e-5
thr = {Z: ode(Z, 0.0) for Z in (1, 2, 6)}
for Z in thr:
    assert rel(thr[Z]['sig'], threshold(Z)) < 1e-5
    assert rel(1/thr[Z]['A']**2, 2*pi*Z**3/9) < 1e-5      # limit of k^3 C1^2
assert rel(stobbe(1, 1e-4), threshold(1)) < 1e-7
assert abs(thr[1]['sig']*Mb - 6.30) < 0.005
assert rel(4*res[(2, 2.0)]['sig'], res[(1, 1.0)]['sig']) < 1e-5
assert rel(4*res[(2, 2.0)]['sig'], res[(1, 0.5)]['sig']) > 0.5
slope = log(res[(1, 0.1)]['sig']/thr[1]['sig'])/log(1.01)
assert abs(slope + 8/3) < 5e-3                            # finite step gives about 1e-3

# box p states by finite differences: level-density normalisation and a propagated pulse
h = 0.05; r = h*np.arange(1, 5000)
E, vec = eigh_tridiagonal(1/h**2 - 1/r + 1/r**2, -0.5/h**2*np.ones(len(r) - 1),
                          select='v', select_range=(-1, 1.0))
dip = vec.T @ (r*2*r*np.exp(-r))*sqrt(h/3)
for target in (0.1, 0.25, 0.5):
    n = int(np.argmin(abs(E - target)))
    assert rel(3*dip[n]**2*2/(E[n+1] - E[n-1]), R2_closed(1, sqrt(2*E[n]))) < 5e-3   # O(h^2)
F0, tau, wp = 1e-3, 60.0, 0.75
def field(t): return F0*np.exp(-t*t/(2*tau*tau))*np.cos(wp*t)
def tdse(t, c):
    p = dip*np.exp(1j*(E + 0.5)*t); f = field(t)
    return np.concatenate(([-1j*f*np.dot(p.conj(), c[1:])], -1j*f*p*c[0]))
c0 = np.zeros(len(E) + 1, complex); c0[0] = 1
cf = solve_ivp(tdse, (-5*tau, 5*tau), c0, method='DOP853', rtol=1e-8, atol=1e-12, max_step=2.0).y[:, -1]
Pion = float(np.sum(abs(cf[1:][E > 0])**2))
tg = np.linspace(-5*tau, 5*tau, 60001)
fluence = float(np.sum(field(tg)**2))*(tg[1] - tg[0])/(4*pi*alpha*wp)
sig_pulse = Pion/fluence
assert rel(sig_pulse, stobbe(1, sqrt(2*wp - 1))) < 1e-2   # pulse bandwidth and grid

# bound oscillator strengths by Gauss-Laguerre quadrature, continuity and sum rule
xl, wl = roots_laguerre(60)
def f_bound(n):
    norm = (n/2)**5*np.sum(wl*xl**4*eval_genlaguerre(n - 2, 3, xl)**2)
    b = 1 + 1/n
    d = 2*np.sum(wl*xl**4*eval_genlaguerre(n - 2, 3, 2*xl/(n*b)))/b**5
    return (1 - 1/n**2)*d*d/norm/3
fn = {n: f_bound(n) for n in range(2, 41)}
lim = (4*40**3*fn[40] - 20**3*fn[20])/3
dfdE = threshold(1)/(2*pi**2*alpha)
assert rel(lim, dfdE) < 1e-4
fb = sum(fn.values()) + 40**3*fn[40]*zeta(3, 41)
fc = sum(quad(lambda k: stobbe(1, k)*k, a, b, epsabs=1e-12)[0]
         for a, b in ((0, 1), (1, 10), (10, np.inf)))/(2*pi**2*alpha)
assert abs(fb + fc - 1) < 3e-6                            # tail estimate above n = 40

# plane-wave limit, momentum wavefunction by quadrature
def phi(k):
    s = quad(lambda x: x*exp(-x), 0, 80, weight='sin', wvar=k, epsabs=1e-13, limit=500)[0]
    return (2*pi)**-1.5*4*pi/k*s/sqrt(pi)
kb = 50.0; wb = omega(1, kb)
born_v = 4*pi**2*alpha/wb*kb*(4*pi/3)*(kb*phi(kb))**2
born_l = 4*pi**2*alpha*wb*kb*(4*pi/3)*((phi(kb + 0.05) - phi(kb - 0.05))/0.1)**2
ratio = stobbe(1, kb)/born_v
assert rel(born_v, 256*pi*alpha/3*kb**3/(2*wb)**5) < 1e-6
assert rel(ratio, 2*pi/kb*(1 + 1/kb**2)*G(1, kb)) < 1e-6
assert abs(ratio - (1 - pi/kb)) < 10/kb**2
assert abs(born_l/born_v - 4) < 1e-3

P = print
P(f"alpha = {alpha:.10f}")
P(f"a0^2 = {Mb:.5f} Mb; hartree = {eV:.5f} eV")
P(f"e^4 = {exp(4):.5f}; e^-4 = {exp(-4):.7f}")
P(f"2^9 pi^2 alpha/3 = {512*pi**2*alpha/3:.5f} a0^2")
P(f"angular factor squared = {ang[1]**2:.8f}")
for Z in thr:
    P(f"Z={Z}: I = {Z*Z/2:.1f} hartree, dipole parameter Z alpha/2 = {Z*alpha/2:.5f}")
    P(f"Z={Z}: sigma0 = {threshold(Z):.6f} a0^2 = {threshold(Z)*Mb:.4f} Mb; ODE {thr[Z]['sig']:.6f} a0^2")
P(f"H threshold R^2 (ODE) = {thr[1]['R2']:.5f} a0^2/hartree")
P(f"log slope, w/I from 1 to 1.01 (ODE) = {slope:.4f}; limit {-4 + 4/3:.4f}")
o = res[(1, 1.0)]
P(f"example H: w = {omega(1, 1.0):.1f} hartree = {omega(1, 1.0)*eV:.3f} eV, k = 1 1/a0, nu = 1")
P(f"|Gamma(2+i)|^2 = {float(abs(mp.gamma(2 + 1j))**2):.6f}")
P(f"C1^2 = {C1sq(1.0):.6f}; ODE {1/o['A']**2:.6f}")
P(f"exp(-2 nu arccot nu) = {exp(-2*atan(1)):.6f}; 1-exp(-2 pi nu) = {-expm1(-2*pi):.6f}")
P(f"J = {J_closed(1, 1.0):.6f} a0^5; ODE {o['J']:.6f} a0^5")
P(f"G = {G(1, 1.0):.7f}")
P(f"R^2 = {R2_closed(1, 1.0):.6f} a0^2/hartree; ODE {o['R2']:.6f}")
P(f"sigma = {stobbe(1, 1.0):.6f} a0^2 = {stobbe(1, 1.0)*Mb:.4f} Mb; ODE {o['sig']:.6f} a0^2")
P(f"He+ at w = {omega(2, 2.0):.1f} hartree: {stobbe(2, 2.0):.6f} a0^2 = {stobbe(2, 2.0)*Mb:.4f} Mb; ODE {res[(2, 2.0)]['sig']:.6f}")
for x in (1.5, 2, 5, 10):
    s = stobbe(1, sqrt(x - 1))
    P(f"H w/I = {x}: sigma = {s:.6f} a0^2, sigma/sigma0 = {s/threshold(1):.5f}")
P(f"box: radius {h*5000:.0f} a0, step {h} a0, p states {len(E)}")
P(f"pulse: E0 = {F0} au, tau = {tau:.0f} au, w = {wp} hartree")
P(f"P_ion = {Pion:.4e}; fluence = {fluence:.4e} photons/a0^2")
P(f"sigma from pulse = {sig_pulse:.5f} a0^2; formula {stobbe(1, sqrt(2*wp - 1)):.5f} a0^2")
P(f"f_2 = {fn[2]:.5f}, f_3 = {fn[3]:.5f}")
P(f"n^3 f_n: n=20 {20**3*fn[20]:.5f}, n=40 {40**3*fn[40]:.5f}, extrapolated {lim:.5f}")
P(f"df/dE at threshold = {dfdE:.5f} 1/hartree")
P(f"sum f bound = {fb:.6f}, continuum = {fc:.6f}, total = {fb + fc:.6f}")
P(f"k = {kb:.0f} 1/a0: sigma/sigma_Born = {ratio:.5f}; 1 - pi nu = {1 - pi/kb:.5f}")
P(f"plane wave length/velocity ratio = {born_l/born_v:.4f}")
P("finished without a failed check")
```

Printed output:

```
alpha = 0.0072973526
a0^2 = 28.00285 Mb; hartree = 27.21139 eV
e^4 = 54.59815; e^-4 = 0.0183156
2^9 pi^2 alpha/3 = 12.29175 a0^2
angular factor squared = 0.33333333
Z=1: I = 0.5 hartree, dipole parameter Z alpha/2 = 0.00365
Z=1: sigma0 = 0.225131 a0^2 = 6.3043 Mb; ODE 0.225131 a0^2
Z=2: I = 2.0 hartree, dipole parameter Z alpha/2 = 0.00730
Z=2: sigma0 = 0.056283 a0^2 = 1.5761 Mb; ODE 0.056283 a0^2
Z=6: I = 18.0 hartree, dipole parameter Z alpha/2 = 0.02189
Z=6: sigma0 = 0.006254 a0^2 = 0.1751 Mb; ODE 0.006254 a0^2
H threshold R^2 (ODE) = 4.68880 a0^2/hartree
log slope, w/I from 1 to 1.01 (ODE) = -2.6680; limit -2.6667
example H: w = 1.0 hartree = 27.211 eV, k = 1 1/a0, nu = 1
|Gamma(2+i)|^2 = 0.544058
C1^2 = 1.398876; ODE 1.398876
exp(-2 nu arccot nu) = 0.207880; 1-exp(-2 pi nu) = 0.998133
J = 0.311819 a0^5; ODE 0.311819 a0^5
G = 0.0432948
R^2 = 0.346358 a0^2/hartree; ODE 0.346358
sigma = 0.033261 a0^2 = 0.9314 Mb; ODE 0.033261 a0^2
He+ at w = 4.0 hartree: 0.008315 a0^2 = 0.2328 Mb; ODE 0.008315
H w/I = 1.5: sigma = 0.074685 a0^2, sigma/sigma0 = 0.33174
H w/I = 2: sigma = 0.033261 a0^2, sigma/sigma0 = 0.14774
H w/I = 5: sigma = 0.002245 a0^2, sigma/sigma0 = 0.00997
H w/I = 10: sigma = 0.000265 a0^2, sigma/sigma0 = 0.00118
box: radius 250 a0, step 0.05 a0, p states 113
pulse: E0 = 0.001 au, tau = 60 au, w = 0.75 hartree
P_ion = 5.7847e-05; fluence = 7.7314e-04 photons/a0^2
sigma from pulse = 0.07482 a0^2; formula 0.07469 a0^2
f_2 = 0.41620, f_3 = 0.07910
n^3 f_n: n=20 1.57340, n=40 1.56554, extrapolated 1.56292
df/dE at threshold = 1.56293 1/hartree
sum f bound = 0.565005, continuum = 0.434996, total = 1.000000
k = 50 1/a0: sigma/sigma_Born = 0.94036; 1 - pi nu = 0.93717
plane wave length/velocity ratio = 4.0000
finished without a failed check
```
